**Numerical test of the mobility peak and its scaling with impurity density**

The lattice mobility \(\mu_L=AT^{-3/2}\) and the impurity mobility \(\mu_I=BT^{3/2}/N\), combined by Matthiessen's rule, give a peak at \(T_p=(AN/B)^{1/3}\) with height \(\mu_p=\tfrac12\sqrt{AB/N}\). Here \(T\) is the temperature, \(N\) is the density of ionized impurities, and \(A\) and \(B\) are constants. The program locates the peak by numerical search at four densities and asserts that its position, height and scaling exponents agree with these formulas. It also asserts the half-height temperatures and, on a temperature scan at the reference density, the presence of a single maximum. A second calculation adds the scattering rates at each carrier energy before averaging, and a separate integration over velocities is asserted to give the same mobility. The output shows the exponents 1/3 and −1/2 in both treatments. At \(N=10^{17}\ \mathrm{cm^{-3}}\) the peak lies at 150 K and 2828 cm²/(V s) with Matthiessen's rule, and at about 142 K and 1998 cm²/(V s) with the energy average.

## Verification by program

```python
"""
Result under test: with a lattice mobility mu_L = A T^(-3/2) and an impurity
mobility mu_I = B T^(3/2)/N, combined as 1/mu = 1/mu_L + 1/mu_I, the mobility
peaks at T_p = (A N/B)^(1/3) with height mu_p = (1/2) sqrt(A B/N).
An average over carrier energies, which replaces the simple sum of inverse
mobilities, must keep the exponents 1/3 and -1/2 and change only prefactors.

Symbols: T temperature (K), N ionized impurity density (cm^-3),
mu mobility (cm^2/(V s)), A and B constants of the two laws,
w carrier energy divided by the Boltzmann constant (K), s = mu_L/mu_I.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma

T_ref, N_ref = 300.0, 1.0e17
mu_L_ref, mu_I_ref = 2000.0, 16000.0
A = mu_L_ref * T_ref**1.5
B = mu_I_ref * N_ref / T_ref**1.5


def mu_lattice(T):
    return A * T**-1.5


def mu_impurity(T, N):
    return B * T**1.5 / N


def mu_sum_rule(T, N):
    return 1.0 / (1.0 / mu_lattice(T) + 1.0 / mu_impurity(T, N))


# Energy-resolved mobilities e*tau/m: a/(T sqrt(w)) and b w^(3/2)/N.
# a and b are set so that each mechanism alone should average to its law.
a = A * gamma(2.5) / gamma(2.0)
b = B * gamma(2.5) / gamma(4.0)


def mu_at_energy(w, T, N, lattice_on=1.0):
    return 1.0 / (lattice_on * T * np.sqrt(w) / a + N / (b * w**1.5))


def integrate(function, upper):
    return quad(function, 0.0, upper, epsabs=0.0, epsrel=1e-11, limit=200)[0]


def mu_averaged(T, N, lattice_on=1.0):
    def weight(w):
        return w**1.5 * np.exp(-w / T)
    top = integrate(lambda w: weight(w) * mu_at_energy(w, T, N, lattice_on),
                    60.0 * T)
    return top / integrate(weight, 60.0 * T)


def find_peak(mobility, N):
    found = minimize_scalar(lambda u: -np.log(mobility(np.exp(u), N)),
                            bounds=(np.log(5.0), np.log(3000.0)),
                            method="bounded", options={"xatol": 1e-9})
    T = np.exp(found.x)
    return T, mobility(T, N)


def close(x, y, tolerance):
    return abs(x / y - 1.0) < tolerance


# Peak of the sum rule: numerical search against the closed formulas.
densities = N_ref * np.array([0.125, 1.0, 2.0, 8.0])
peaks = np.array([find_peak(mu_sum_rule, N) for N in densities])
for N, (T_found, mu_found) in zip(densities, peaks):
    assert close(T_found, (A * N / B)**(1 / 3), 1e-6)
    assert close(mu_found, 0.5 * np.sqrt(A * B / N), 1e-10)
    assert close(mu_lattice(T_found), 2 * mu_found, 1e-5)
    assert close(mu_impurity(T_found, N), 2 * mu_found, 1e-5)


def end_to_end_exponents(table):
    span = np.log(densities[-1] / densities[0])
    return np.log(table[-1] / table[0]) / span


exponent_T, exponent_mu = end_to_end_exponents(peaks)
assert abs(exponent_T - 1 / 3) < 1e-6
assert abs(exponent_mu + 1 / 2) < 1e-6

# A scan over temperature must show one maximum only.
scan_T = np.geomspace(5.0, 3000.0, 4000)
slope_sign = np.sign(np.diff(mu_sum_rule(scan_T, N_ref)))
assert slope_sign[0] > 0 and np.count_nonzero(np.diff(slope_sign)) == 1

# Half-height temperatures: root finding against the closed ratio.
T_p, mu_p = peaks[1]


def above_half(T):
    return mu_sum_rule(T, N_ref) - 0.5 * mu_p


T_half_low = brentq(above_half, 5.0, T_p)
T_half_high = brentq(above_half, T_p, 3000.0)
half_ratio = (2 + np.sqrt(3))**(2 / 3)
assert close(T_half_high / T_p, half_ratio, 1e-6)
assert close(T_half_low / T_p, 1 / half_ratio, 1e-6)

# Energy average: each mechanism alone must return its own power law.
for T in (60.0, 150.0, 400.0):
    assert close(mu_averaged(T, 0.0), mu_lattice(T), 1e-8)
    assert close(mu_averaged(T, N_ref, 0.0), mu_impurity(T, N_ref), 1e-8)


def mu_from_velocities(T, N):
    """Average of v_z^2 tau over a Maxwell gas, in cylindrical velocities."""
    nodes, weights = np.polynomial.legendre.leggauss(300)
    u, du = 5.0 * (nodes + 1.0), 5.0 * weights
    uz, up = np.meshgrid(u, u, indexing="ij")
    square = uz**2 + up**2
    density = 2 * up * np.exp(-square / 2) / np.sqrt(2 * np.pi)
    values = density * uz**2 * mu_at_energy(T * square / 2, T, N)
    return du @ values @ du


def mu_one_variable(T, N):
    s = mu_lattice(T) / mu_impurity(T, N)
    return mu_lattice(T) * integrate(
        lambda x: x**3 * np.exp(-x) / (x**2 + 6 * s), 60.0)


for T in (75.0, 150.0, 300.0):
    for N in (N_ref, 8 * N_ref):
        full = mu_averaged(T, N)
        assert close(mu_from_velocities(T, N), full, 1e-6)
        assert close(mu_one_variable(T, N), full, 1e-8)

# The averaged mobility must lie below the sum rule and have one maximum.
coarse_T = np.geomspace(10.0, 2000.0, 120)
coarse_mu = np.array([mu_averaged(T, N_ref) for T in coarse_T])
assert np.all(coarse_mu < mu_sum_rule(coarse_T, N_ref))
coarse_sign = np.sign(np.diff(coarse_mu))
assert coarse_sign[0] > 0 and np.count_nonzero(np.diff(coarse_sign)) == 1

# Peaks of the averaged mobility: same exponents, other prefactors.
# A flat maximum fixes T less sharply than mu, hence the looser tolerance.
peaks_avg = np.array([find_peak(mu_averaged, N) for N in densities])
exponent_T_avg, exponent_mu_avg = end_to_end_exponents(peaks_avg)
assert abs(exponent_T_avg - 1 / 3) < 1e-4
assert abs(exponent_mu_avg + 1 / 2) < 1e-7
ratios = peaks_avg / peaks
assert np.ptp(ratios[:, 0]) < 1e-4 and np.ptp(ratios[:, 1]) < 1e-7
assert ratios[1, 1] < 0.99 and abs(ratios[1, 0] - 1) > 1e-3

MU = "cm^2/(V s)"
print("INPUTS")
print(f"reference temperature: {T_ref:.0f} K")
print(f"reference impurity density N0: {N_ref:.2e} cm^-3")
print(f"lattice mobility at reference: {mu_L_ref:.0f} {MU}")
print(f"impurity mobility at reference: {mu_I_ref:.0f} {MU}")
print(f"A = {A:.4e} cm^2 K^(3/2)/(V s)")
print(f"B = {B:.4e} cm^-1 K^(-3/2)/(V s)")
print(f"MOBILITIES AT N0, in {MU}")
for T in (75.0, 150.0, 300.0):
    print(f"T = {T:.0f} K: lattice {mu_lattice(T):.1f}, "
          f"impurity {mu_impurity(T, N_ref):.1f}, "
          f"combined {mu_sum_rule(T, N_ref):.1f}")
print("PEAKS FOUND NUMERICALLY, SUM RULE")
for N, (T, mu) in zip(densities, peaks):
    print(f"N = {N:.2e} cm^-3: T_p = {T:.2f} K, mu_p = {mu:.1f} {MU}")
print(f"exponent of T_p in N: {exponent_T:.5f}")
print(f"exponent of mu_p in N: {exponent_mu:.5f}")
print(f"doubling N multiplies T_p by {peaks[2, 0] / peaks[1, 0]:.4f}")
print(f"doubling N multiplies mu_p by {peaks[2, 1] / peaks[1, 1]:.4f}")
print("HALF HEIGHT AT N0")
print(f"lower temperature: {T_half_low:.2f} K")
print(f"upper temperature: {T_half_high:.2f} K")
print(f"upper temperature / T_p: {T_half_high / T_p:.4f}")
print(f"lower temperature / T_p: {T_half_low / T_p:.4f}")
print("PEAKS FOUND NUMERICALLY, ENERGY AVERAGE")
for N, (T, mu) in zip(densities, peaks_avg):
    print(f"N = {N:.2e} cm^-3: T_p = {T:.2f} K, mu_p = {mu:.1f} {MU}")
print(f"exponent of T_p in N: {exponent_T_avg:.4f}")
print(f"exponent of mu_p in N: {exponent_mu_avg:.4f}")
print(f"T_p, energy average / sum rule: {ratios[1, 0]:.4f}")
print(f"mu_p, energy average / sum rule: {ratios[1, 1]:.4f}")
s_peak = mu_lattice(peaks_avg[1, 0]) / mu_impurity(peaks_avg[1, 0], N_ref)
print(f"s = mu_L/mu_I at the averaged peak: {s_peak:.3f}")
print(f"mu_p / sqrt(A B/N), energy average: "
      f"{peaks_avg[1, 1] / np.sqrt(A * B / N_ref):.4f}")
print("no test failed")
```

Running it gives:

```
INPUTS
reference temperature: 300 K
reference impurity density N0: 1.00e+17 cm^-3
lattice mobility at reference: 2000 cm^2/(V s)
impurity mobility at reference: 16000 cm^2/(V s)
A = 1.0392e+07 cm^2 K^(3/2)/(V s)
B = 3.0792e+17 cm^-1 K^(-3/2)/(V s)
MOBILITIES AT N0, in cm^2/(V s)
T = 75 K: lattice 16000.0, impurity 2000.0, combined 1777.8
T = 150 K: lattice 5656.9, impurity 5656.9, combined 2828.4
T = 300 K: lattice 2000.0, impurity 16000.0, combined 1777.8
PEAKS FOUND NUMERICALLY, SUM RULE
N = 1.25e+16 cm^-3: T_p = 75.00 K, mu_p = 8000.0 cm^2/(V s)
N = 1.00e+17 cm^-3: T_p = 150.00 K, mu_p = 2828.4 cm^2/(V s)
N = 2.00e+17 cm^-3: T_p = 188.99 K, mu_p = 2000.0 cm^2/(V s)
N = 8.00e+17 cm^-3: T_p = 300.00 K, mu_p = 1000.0 cm^2/(V s)
exponent of T_p in N: 0.33333
exponent of mu_p in N: -0.50000
doubling N multiplies T_p by 1.2599
doubling N multiplies mu_p by 0.7071
HALF HEIGHT AT N0
lower temperature: 62.34 K
upper temperature: 360.90 K
upper temperature / T_p: 2.4060
lower temperature / T_p: 0.4156
PEAKS FOUND NUMERICALLY, ENERGY AVERAGE
N = 1.25e+16 cm^-3: T_p = 71.01 K, mu_p = 5650.0 cm^2/(V s)
N = 1.00e+17 cm^-3: T_p = 142.02 K, mu_p = 1997.6 cm^2/(V s)
N = 2.00e+17 cm^-3: T_p = 178.94 K, mu_p = 1412.5 cm^2/(V s)
N = 8.00e+17 cm^-3: T_p = 284.05 K, mu_p = 706.3 cm^2/(V s)
exponent of T_p in N: 0.3333
exponent of mu_p in N: -0.5000
T_p, energy average / sum rule: 0.9468
mu_p, energy average / sum rule: 0.7063
s = mu_L/mu_I at the averaged peak: 1.178
mu_p / sqrt(A B/N), energy average: 0.3531
no test failed
```
